# Local-density friction coefficient of an atom in an electron gas

A filled Fermi sea has electron–hole excitations of arbitrarily small energy, so a nucleus moving through it can excite electrons at any speed. To first order in the velocity $\mathbf v$, the loss of energy is described by a force

$$\mathbf F=-\eta\,\mathbf v .$$

This equation defines the friction coefficient $\eta$, which has the dimension of mass per time. The stopping power, or energy lost per unit path, is $\eta v$. We derive $\eta$ from the momentum that the electrons exchange with the atom, express it through scattering phase shifts, and constrain those phase shifts by the requirement that the nuclear charge be screened.

## Premises

1. **The gas.** Independent, nonrelativistic electrons of mass $m$ move in a uniform positive background (jellium) at zero temperature. Both spin states are filled up to the wave number $k_F$, so the density and the Fermi velocity are $n=k_F^3/3\pi^2$ and $v_F=\hbar k_F/m$.
2. **The nucleus.** It has charge $Ze$ and mass $M\gg m$, and it follows a classical path. The force is calculated at constant velocity, with no recoil in an individual collision, and with $v\ll v_F$.
3. **The potential.** The nucleus and its screening cloud act on each electron through a real, spherical, spin-independent potential $V(r)$. This potential moves rigidly with the nucleus and does not depend on $v$. It is no more singular than $1/r$ at the origin and vanishes beyond a radius $a$. Momentum given to the potential is momentum given to the atom.
4. **The steady state.** Electrons approaching from far away have the distribution of the undisturbed gas. Any bound levels of $V$ are filled and travel with the atom.
5. **Complete screening.** The atom at rest gathers $Z$ extra electrons, counting bound and continuum states together, while the distant gas fixes the Fermi level.

Since the gas is homogeneous, its ground-state energy does not depend on where the nucleus is held. The Born–Oppenheimer surface is therefore flat and exerts no force. The whole of the force found below is non-adiabatic.

## The force on the moving atom

### One incident wave

In the rest frame of the atom the one-electron Hamiltonian, $-\hbar^2\nabla^2/2m+V(r)$, is independent of time, and scattering is elastic. The scattering state with incident wave vector $\mathbf k$ behaves at large distance as

$$\psi_{\mathbf k}(\mathbf r)\simeq e^{i\mathbf k\cdot\mathbf r}+f(k,\theta)\,\frac{e^{ikr}}{r},\tag{1}$$

where $\theta$ is the angle between $\mathbf r$ and $\mathbf k$.

Let the incident wave carry a number density $\rho$, and hence a flux $\rho\hbar k/m$. Electrons leave into the solid angle $d\Omega$ at the rate $\rho(\hbar k/m)|f|^2d\Omega$, with a wave vector $\mathbf k'$ of length $k$. By the optical theorem, which holds for a real potential, interference between the two terms of (1) removes the same total number of electrons from the forward beam. Each scattered electron thus gives the atom the momentum $\hbar(\mathbf k-\mathbf k')$.

The components of this momentum perpendicular to $\mathbf k$ cancel on integration over the azimuth, because $f$ does not depend on that angle. The component along $\mathbf k$ is $\hbar k(1-\cos\theta)$. The force exerted by the beam is therefore

$$\mathbf F_{\mathbf k}=\rho\,\frac{\hbar^2k}{m}\,\sigma_{\rm tr}(k)\,\mathbf k,\qquad \sigma_{\rm tr}(k)=\int(1-\cos\theta)\,|f(k,\theta)|^2\,d\Omega ,\tag{2}$$

which defines the transport cross section $\sigma_{\rm tr}$. Filled bound levels have a spherical density in this frame and exert no net force.

### The displaced Fermi sphere

Define $\mathbf q=m\mathbf v/\hbar$. By a Galilean transformation, an electron with wave vector $\mathbf k$ in the frame of the atom has wave vector $\mathbf k+\mathbf q$ in the frame of the gas. By premise 4 the occupied incident waves are those with $|\mathbf k+\mathbf q|<k_F$, a sphere centred on $-\mathbf q$. An element $d^3k$ of this sphere supplies the density $2\,d^3k/(2\pi)^3$, the factor 2 counting spin. Adding the forces (2) gives

$$\mathbf F=\frac{2}{(2\pi)^3}\,\frac{\hbar^2}{m}\int_{|\mathbf k+\mathbf q|<k_F}k\,\sigma_{\rm tr}(k)\,\mathbf k\;d^3k .\tag{3}$$

The exclusion principle requires no further factor in (3). To see this, let $g_{\mathbf k}$ be the occupation of an incident wave and weight each transition by $g_{\mathbf k}(1-g_{\mathbf k'})$ in place of $g_{\mathbf k}$. The added term contains $g_{\mathbf k}g_{\mathbf k'}|f|^2$, which is symmetric under exchange of $\mathbf k$ and $\mathbf k'$, multiplied by the momentum transfer, which is antisymmetric. Its sum over both wave vectors vanishes.

By axial symmetry $\mathbf F$ lies along $\mathbf v$; call its component in that direction $F$. Let $\mu$ be the cosine of the angle between $\mathbf k$ and $\mathbf v$, so that $d^3k=2\pi k^2\,dk\,d\mu$. The condition of occupation, $k^2+2kq\mu+q^2<k_F^2$, becomes

$$\mu<\mu_0(k)=\frac{k_F^2-k^2-q^2}{2kq}.\tag{4}$$

For $q<k_F$ there are three ranges of $k$. If $k<k_F-q$, then $\mu_0>1$: all directions are occupied, and their forces cancel. If $k>k_F+q$, then $\mu_0<-1$ and no direction is occupied. In the shell between these limits the angular integral is

$$\int_{-1}^{\mu_0}\mu\,d\mu=-\tfrac12\,(1-\mu_0^2).$$

Equation (3) reduces to a single integral,

$$F=-\frac{\hbar^2}{4\pi^2m}\int_{k_F-q}^{k_F+q}k^4\,\sigma_{\rm tr}(k)\,\bigl[1-\mu_0(k)^2\bigr]\,dk .\tag{5}$$

The integrand is nowhere negative, so the force opposes the motion. It comes from a shell of thickness $2q$ around the Fermi wave number.

### The limit of low speed

Substitute $k=k_F+qs$ with $-1\le s\le1$. Then $dk=q\,ds$, and (4) becomes

$$\mu_0=-\frac{2k_Fs+q(1+s^2)}{2(k_F+qs)} .\tag{6}$$

As $q\to0$, $k$ tends to $k_F$ and $\mu_0$ tends to $-s$. Since $\int_{-1}^{1}(1-s^2)\,ds=4/3$, the leading term of (5) is

$$F=-\frac{\hbar^2q}{3\pi^2m}\,k_F^4\,\sigma_{\rm tr}(k_F).$$

Inserting $\hbar q=mv$ and $k_F^3=3\pi^2n$ gives $F=-\eta v$ with

$$\eta=n\,\hbar k_F\,\sigma_{\rm tr}(k_F).\tag{7}$$

The order of the next term follows from symmetry. Reversing the signs of both $q$ and $s$ leaves $k$ unchanged and reverses $\mu_0$, so the integral over $s$ is an even function of $q$. If $\sigma_{\rm tr}$ is smooth near $k_F$, the relative correction to the linear law is of order $(q/k_F)^2=(v/v_F)^2$.

### Where the energy goes

In the frame of the gas an electron has the energy $\hbar^2|\mathbf k+\mathbf q|^2/2m$. Because $k'=k$, a collision changes this energy by $\hbar\mathbf v\cdot(\mathbf k'-\mathbf k)$, which is $-\mathbf v$ dotted into the momentum received by the atom. Summed over collisions, the gas gains the power $-\mathbf F\cdot\mathbf v=\eta v^2$ in the form of electron–hole pairs.

An occupied incident wave has $k\le k_F+q$. After scattering, its wave number in the frame of the gas is therefore at most $k_F+2q$. The energy of an excited electron above the Fermi level is bounded by

$$\varepsilon_{\max}=\frac{\hbar^2}{2m}\bigl[(k_F+2q)^2-k_F^2\bigr]=2\hbar k_Fv+2mv^2 .\tag{8}$$

## The transport cross section in partial waves

For a spherical potential the angular momentum $l$ is conserved. Write the regular radial solution as $u_l(r)/r$. The phase shift $\delta_l(k)$ is defined by

$$u_l(r)\propto\sin\!\left(kr-\frac{l\pi}{2}+\delta_l\right)\qquad(r\to\infty).\tag{9}$$

This fixes $\delta_l$ up to a multiple of $\pi$. We choose the branch that grows continuously from zero when the potential is switched on at fixed $k$. The partial-wave expansion of the amplitude in (1) is

$$f=\frac1k\sum_{l=0}^\infty(2l+1)\,e^{i\delta_l}\sin\delta_l\;P_l(c),\qquad c=\cos\theta ,$$

where $P_l$ is the Legendre polynomial. We treat the two terms of the weight $1-c$ separately, with $d\Omega=2\pi\,dc$.

For the first term, the orthogonality relation $\int_{-1}^1P_lP_{l'}\,dc=2\delta_{ll'}/(2l+1)$, in which $\delta_{ll'}$ is the Kronecker symbol, gives

$$\int|f|^2d\Omega=\frac{4\pi}{k^2}\sum_l(2l+1)\sin^2\delta_l=\frac{4\pi}{k^2}\sum_l(l+1)\left(\sin^2\delta_l+\sin^2\delta_{l+1}\right).\tag{10}$$

The last form follows by writing $2l+1=(l+1)+l$ and shifting the index by one in the part proportional to $l$.

For the second term, the recurrence $(2l+1)\,cP_l=(l+1)P_{l+1}+lP_{l-1}$ shows that the factor $c$ connects waves whose angular momenta differ by one. Together with orthogonality it yields

$$\int_{-1}^1c\,P_lP_{l+1}\,dc=\frac{2(l+1)}{(2l+1)(2l+3)} .$$

The denominator cancels the weights $(2l+1)(2l+3)$ in $|f|^2$. Each neighbouring pair occurs twice, with complex conjugate phase factors that add to $2\cos(\delta_l-\delta_{l+1})$. Hence

$$\int c\,|f|^2d\Omega=\frac{8\pi}{k^2}\sum_l(l+1)\sin\delta_l\,\sin\delta_{l+1}\cos(\delta_l-\delta_{l+1}).\tag{11}$$

To subtract (11) from (10), expand the cosine of the difference. For any two angles $\alpha$ and $\beta$,

$$\begin{aligned}&\sin^2\alpha+\sin^2\beta-2\sin\alpha\sin\beta\cos(\alpha-\beta)\\&\quad=\sin^2\alpha\cos^2\beta+\cos^2\alpha\sin^2\beta-2\sin\alpha\cos\beta\cos\alpha\sin\beta\\&\quad=\sin^2(\alpha-\beta).\end{aligned}$$

The transport cross section is therefore

$$\sigma_{\rm tr}(k)=\frac{4\pi}{k^2}\sum_{l=0}^\infty(l+1)\sin^2(\delta_l-\delta_{l+1}).\tag{12}$$

Inserting (12) in (7) gives the friction coefficient,

$$\boxed{\;\eta=\frac{4\pi n\hbar}{k_F}\sum_{l=0}^\infty(l+1)\sin^2\!\bigl[\delta_l(k_F)-\delta_{l+1}(k_F)\bigr]\;}\tag{13}$$

It is convenient to write this as $\eta=\eta_0G$, where $G$ is the dimensionless sum and

$$\eta_0=\frac{4\pi n\hbar}{k_F}=\frac{4\hbar k_F^2}{3\pi}.$$

The scale $\eta_0$ is set by the gas, and the atom enters through the phase shifts at the Fermi level. The nuclear mass is absent, so isotopes share the same $\eta$, while their damping rates $\eta/M$ differ. No expansion in the strength of $V$ has been made.

## Screening and the Friedel sum rule

Premise 5 places a condition on the same phase shifts. Put the atom at rest at the centre of a large sphere of radius $L$, on which the wave functions vanish. We count the levels below the Fermi energy in one radial channel $l$.

By Sturm's oscillation theorem, the number of such levels, bound levels included, equals the number of zeros in $0<r<L$ of the regular solution $u_l$ at the Fermi energy. For the free gas and large $L$, this number is the integer part of $(k_FL-l\pi/2)/\pi$.

Now switch on the potential at fixed $k_F$. The zeros move continuously. They cannot appear or disappear in pairs, since $u_l=u_l'=0$ at one point would make the solution vanish everywhere. Nor can they emerge from the origin, where $u_l\propto r^{l+1}$. The count therefore changes when a zero crosses $r=L$, that is, when the phase in (9) at $r=L$ passes a multiple of $\pi$. With our choice of branch the number of levels is

$$N_l=\left\lfloor\frac{k_FL-l\pi/2+\delta_l(k_F)}{\pi}\right\rfloor ,\tag{14}$$

where the brackets denote the integer part.

The excess of $N_l$ over its free value is an integer that jumps back and forth as the wall is moved, with period $\pi/k_F$ in $L$. We define the excess in the infinite gas as the average over this period, taking $L\to\infty$ in each channel. The average of $\lfloor y+b\rfloor-\lfloor y\rfloor$ over a unit interval of $y$ is $b$, so the channel gains $\delta_l(k_F)/\pi$ levels.

Each radial level holds $2(2l+1)$ electrons. Equating the total excess to $Z$ gives the Friedel sum rule,

$$\boxed{\;\frac2\pi\sum_{l=0}^\infty(2l+1)\,\delta_l(k_F)=Z\;}\tag{15}$$

Bound electrons need no separate term, because (14) has already counted them.

## Oscillations with the nuclear charge

Equations (13) and (15) depend on the phase shifts in different ways. Raising one $\delta_l$ by $\pi$ adds $2(2l+1)$ electrons, a full shell, to the screening charge. The same change leaves every term of the friction sum unaltered. The screening charge can thus grow while $\eta$ returns to an earlier value.

To make this explicit, assume a model in which the channels fill one at a time. All phase shifts are multiples of $\pi$ except the one in channel $l$. Let the completed shells hold $Z_c$ electrons. The sum rule then requires the active phase shift to exceed a multiple of $\pi$ by $\pi(Z-Z_c)/[2(2l+1)]$. This phase shift appears in (13) with weight $l+1$ from its upper neighbour and weight $l$ from its lower neighbour, so that

$$\eta=\eta_0\,(2l+1)\sin^2\!\left[\frac{\pi\,(Z-Z_c)}{2(2l+1)}\right],\qquad 0\le Z-Z_c\le2(2l+1).\tag{16}$$

In this model the friction vanishes at closed shells and reaches $(2l+1)\eta_0$ at half filling. For the assumed filling order 1s, 2s, 2p, 3s, 3p, the zeros lie at $Z=2,4,10,12,18$. The maxima lie at $Z=1,3,7,11,15$, with $G=1,1,3,1,3$. At fixed speed and density the stopping power $\eta v$ therefore oscillates with the atomic number of the projectile. With that number written $Z_1$, these are the $Z_1$ oscillations.

The minima do not require the phase shifts to be multiples of $\pi$ precisely. If each $\delta_l$ lies within $\epsilon_l$ of such a multiple, the inequality $|\sin y|\le|y|$ gives $G\le\sum_l(l+1)(\epsilon_l+\epsilon_{l+1})^2$. The friction near a closed shell is thus at most of second order in the departures.

## The local-density prescription

An inhomogeneous metal calls for one more premise. An atom at position $\mathbf X$ is assigned the friction coefficient of a homogeneous gas whose density equals $n(\mathbf X)$, the density of the metal at that point in the absence of the atom. Equations (13) and (15) are then applied with $k_F=[3\pi^2n(\mathbf X)]^{1/3}$. With $E_{\rm BO}(\mathbf X)$ the Born–Oppenheimer surface, the equation of motion is

$$M\ddot{\mathbf X}=-\nabla E_{\rm BO}-\eta\bigl(n(\mathbf X)\bigr)\,\dot{\mathbf X}.\tag{17}$$

Taking the scalar product with $\dot{\mathbf X}$ shows that the sum of kinetic energy and $E_{\rm BO}$ falls at the rate $\eta v^2$. Equation (17) rests on premises 1 to 5, on this local assignment, and on using the steady-state force at the instantaneous velocity.

## Illustration: a hydrogen atom at Au(111)

Consider an H atom, with $Z=1$ and mass 1.008 amu, arriving at Au(111) with a kinetic energy $E_0$ of 2.8 eV. We represent its passage through the surface region by a model with three assumed parameters:

- a uniform electron density $n$ of 60 nm$^{-3}$;
- a total path length $d$ of 0.5 nm in that density, over which $E_{\rm BO}$ is taken to be constant;
- a radius $a$ of 0.1 nm for the screened potential, taken as a square well of depth $V_0$.

The friction and energy loss that follow belong to this model and are not measured properties of gold.

The gas has $k_F=$ 12.1 nm$^{-1}$ and a Fermi energy of 5.59 eV. The initial speed is $v_0=\sqrt{2E_0/M}=$ 2.32 × 10⁴ m/s, so that $v_0/v_F=$ 0.0165.

**Phase shifts.** Put $x=ka$ and $w=a\sqrt{k^2+2mV_0/\hbar^2}$. Inside the well the radial function is proportional to $j_l(wr/a)$. Outside it is $\cos\delta_l\,j_l(kr)-\sin\delta_l\,y_l(kr)$, where $j_l$ and $y_l$ are spherical Bessel functions with $y_0(x)=-\cos x/x$. Match the logarithmic derivatives at $r=a$ and use $xj_l'=lj_l-xj_{l+1}$, which $y_l$ also obeys. The result is $A_l\cos\delta_l=B_l\sin\delta_l$, with

$$\begin{aligned}A_l&=w\,j_l(x)\,j_{l+1}(w)-x\,j_{l+1}(x)\,j_l(w),\\B_l&=w\,y_l(x)\,j_{l+1}(w)-x\,y_{l+1}(x)\,j_l(w).\end{aligned}$$

At zero depth, $w=x$, we have $A_l=0$ and, from the Wronskian, $B_l=1/x>0$. Lommel's integral gives $A_l=(w^2-x^2)\int_0^1t^2j_l(xt)\,j_l(wt)\,dt$, which is positive for $x<w<\pi$ because both Bessel functions are positive there. In this range the continuous branch lies between $0$ and $\pi$:

$$\delta_l=\frac\pi2-\arctan\frac{B_l}{A_l}.\tag{18}$$

**Fixing the depth.** At the Fermi level $x=$ 1.21. We keep the waves with $l\le3$ and set the higher phase shifts to zero. Solving the sum rule (15) with $Z=1$ gives $w=$ 2.08, within the range of (18), and hence $V_0=$ 10.9 eV. The channels contribute as follows.

| $l$ | $\delta_l$ (rad) | Screening charge $(2/\pi)(2l+1)\delta_l$ | Friction term $(l+1)\sin^2(\delta_l-\delta_{l+1})$ |
|---|---|---|---|
| 0 | 1.12 | 0.714 | 0.689 |
| 1 | 0.142 | 0.271 | 0.0374 |
| 2 | 0.00472 | 0.0150 | 6.38 × 10⁻⁵ |
| 3 | 1.05 × 10⁻⁴ | 4.66 × 10⁻⁴ | 4.37 × 10⁻⁸ |

**Friction.** The last column adds to $G=$ 0.726, and the transport cross section is 0.0622 nm$^2$. With $\eta_0=$ 6.57 × 10⁻¹⁵ kg/s, equation (13) gives $\eta=$ 4.77 × 10⁻¹⁵ kg/s. Screening by the s wave alone would give $\delta_0=\pi/2$ and $G=1$, by (16). The well gives less because the p wave takes part of the screening charge, which lowers $\delta_0$ and raises $\delta_1$, reducing their difference.

The initial stopping power is $\eta v_0=$ 0.689 eV/nm. Evaluating the finite-speed force (5) with the $k$-dependent phase shifts of the same well gives 0.99987 times this value, which confirms the linear law at this speed.

**Energy loss.** On the flat part of the surface $E_{\rm BO}$, equation (17) reads $M\dot v=-\eta v$. The speed decays exponentially with the time constant $\tau=M/\eta=$ 351 fs. In terms of the distance $\xi$ travelled, $\dot v=v\,dv/d\xi$, so $dv/d\xi=-1/\tau$ and $v=v_0(1-\xi/\lambda)$, with $\lambda=v_0\tau=$ 8.13 nm. Over the path $d<\lambda$ the atom loses

$$\Delta E=E_0\left[1-\left(1-\frac d\lambda\right)^2\right],\tag{19}$$

which is 0.334 eV, or 12 percent of its incident energy.

By (8), one collision raises an electron at most 0.375 eV above the Fermi level. This is below the compiled work function of Au(111), 5.33 eV (Patra 2017). With a surface barrier of that height, no single collision in the model ejects an electron, and the energy $\Delta E$ is deposited in the metal as electron–hole pairs.